# Solving the surface potential under a silica–hafnia gate on p-type silicon: a numerical check

```python
"""Surface potential and low-frequency capacitance of a metal / HfO2 / SiO2 /
p-type silicon capacitor.
Result under test, for Boltzmann carriers and no traps:
psi + D(psi)/C_stack = V has one root, a bracketed Newton
iteration finds it, and dQ_gate/dV < C_stack at every finite bias.
V: gate bias minus flat-band voltage; psi: surface potential (V);
D: displacement entering silicon = gate charge per area (C/m^2);
C_stack: series capacitance of the two dielectrics (F/m^2);
p0, n0: bulk hole and electron densities (m^-3); phit = kT/q (V).
Internal quantities are SI, except energies, which are in eV.
"""
import math
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros, expit, gamma

q, kB, eps0 = const.e, const.k, const.epsilon_0
hbar, m_e = const.hbar, const.m_e
nm = 1e-9
K_SIO2, K_HFO2, K_SI = 3.9, 20.0, 11.7      # rough typical values
eps_si = K_SI * eps0
TOL = 1e-12                                  # residual tolerance, V


def silicon(acceptors, T):
    """Bulk equilibrium from rough band parameters of silicon."""
    phit = kB * T / q
    Nc = 2.8e25 * (T / 300) ** 1.5
    Nv = 2.7e25 * (T / 300) ** 1.5
    gap = 1.12 - 2.7e-4 * (T - 300)
    ni = math.sqrt(Nc * Nv) * math.exp(-gap / (2 * phit))
    p0 = acceptors / 2 + math.sqrt(acceptors ** 2 / 4 + ni ** 2)
    return SimpleNamespace(NA=acceptors, T=T, phit=phit, Nc=Nc, Nv=Nv,
                           gap=gap, ni=ni, p0=p0, n0=ni ** 2 / p0)


def exp_remainder(u):
    """exp(u) - 1 - u without cancellation at small u."""
    if abs(u) < 0.02:
        return u * u / 2 * (1 + u / 3 * (1 + u / 4 * (1 + u / 5 * (
            1 + u / 6 * (1 + u / 7)))))
    return math.expm1(u) - u


def silicon_charge(psi, s):
    """Displacement D(psi) and silicon capacitance dD/dpsi."""
    if psi == 0:
        return 0.0, math.sqrt(eps_si * q * (s.p0 + s.n0) / s.phit)
    u = psi / s.phit
    H = s.p0 * exp_remainder(-u) + s.n0 * exp_remainder(u)
    D = math.copysign(math.sqrt(2 * eps_si * q * s.phit * H), psi)
    slope = -s.p0 * math.expm1(-u) + s.n0 * math.expm1(u)
    return D, q * eps_si * slope / D


def stack_capacitance(t_sio2, t_hfo2):
    return eps0 / (t_sio2 / K_SIO2 + t_hfo2 / K_HFO2)


def outer_bound(V, s, C):
    """Far end of the tight bracket for Boltzmann carriers; near end zero."""
    carrier = s.n0 if V > 0 else s.p0
    bound = s.phit * math.log(
        2 + (C * V) ** 2 / (eps_si * q * s.phit * carrier))
    return math.copysign(min(abs(V), bound), V)


def solve_psi(V, s, C, tight=True, use_newton=True):
    """Safeguarded Newton; returns psi and the list of all trials."""
    if V == 0:
        return 0.0, []
    psi = outer_bound(V, s, C) if tight else V
    low, high = min(0.0, psi), max(0.0, psi)
    previous, kind, history = math.inf, "start", []
    for _ in range(300):
        D, Cs = silicon_charge(psi, s)
        g = psi + D / C - V
        history.append((psi, g, kind))
        if abs(g) <= TOL:
            return psi, history
        if g > 0:
            high = psi
        else:
            low = psi
        trial = psi - g / (1 + Cs / C)
        if use_newton and abs(g) <= previous / 2 and low < trial < high:
            psi, kind = trial, "Newton"
        else:
            psi, kind = (low + high) / 2, "bisect"
        previous = abs(g)
    raise RuntimeError("surface-potential iteration did not converge")


def low_frequency_C(psi, s, C, C_trap=0.0):
    Cs = silicon_charge(psi, s)[1] + C_trap
    return C * Cs / (C + Cs)


# ---- worked stack ----
t_S, t_H = 0.8 * nm, 2.5 * nm
si = silicon(3e23, 300.0)
C_st = stack_capacitance(t_S, t_H)
EOT = K_SIO2 * eps0 / C_st
V_on = 1.6

# ---- independent finite-volume Poisson solution of the whole structure ----
depth, stretch, cells = 200 * nm, 7.0, 1500
x_si = depth * np.expm1(stretch * np.linspace(0, 1, cells + 1)) \
    / np.expm1(stretch)
x = np.concatenate((np.linspace(-t_S - t_H, -t_S, 6)[:-1],
                    np.linspace(-t_S, 0, 6)[:-1], x_si))
surface = 10                                  # index of silicon surface node
h = np.diff(x)
middle = (x[1:] + x[:-1]) / 2
permittivity = eps0 * np.where(middle < -t_S, K_HFO2,
                               np.where(middle < 0, K_SIO2, K_SI))
link = permittivity / h
volume = np.zeros(len(x))                    # silicon volume of each node
volume[:-1] += np.where(middle > 0, h / 2, 0)
volume[1:] += np.where(middle > 0, h / 2, 0)


def relax_mesh(V, start):
    """Newton solution of the discrete Poisson equation at bias V."""
    pot = start.copy()
    pot[0], pot[-1] = V, 0.0
    for _ in range(60):
        u = pot / si.phit
        rho = q * (si.p0 * np.expm1(-u) - si.n0 * np.expm1(u))
        drho = -q / si.phit * (si.p0 * np.exp(-u) + si.n0 * np.exp(u))
        flux = link * np.diff(pot)
        residual = np.diff(flux) + (volume * rho)[1:-1]
        band = np.zeros((3, len(x) - 2))
        band[0, 1:] = link[1:-1]
        band[1] = -(link[1:] + link[:-1]) + (volume * drho)[1:-1]
        band[2, :-1] = link[1:-1]
        change = solve_banded((1, 1), band, -residual)
        pot[1:-1] += change
        if np.max(np.abs(change)) < 1e-9:
            return pot
    raise RuntimeError("mesh solution did not converge")


def mesh_gate_charge(pot):
    return link[0] * (pot[0] - pot[1])


def mesh_solution(V_target):
    pot = np.zeros(len(x))
    for V in np.linspace(0, V_target, int(abs(V_target) / 0.05) + 2)[1:]:
        pot = relax_mesh(V, pot)
    dV = 2e-3
    rise = mesh_gate_charge(relax_mesh(V_target + dV, pot)) \
        - mesh_gate_charge(relax_mesh(V_target - dV, pot))
    return pot, rise / (2 * dV)


rows, psi_errors, C_errors = [], [], []
for V in (-1.0, -0.5, 0.0, 0.4, 0.8, 1.0, 1.3, V_on):
    psi, _ = solve_psi(V, si, C_st)
    C_formula = low_frequency_C(psi, si, C_st)
    pot, C_mesh = mesh_solution(V)
    psi_errors.append(abs(psi - pot[surface]))
    C_errors.append(abs(C_formula / C_mesh - 1))
    assert 0 < C_mesh < C_st
    rows.append((V, psi, silicon_charge(psi, si)[0], C_formula))
    if V == -1.0:
        gap_mesh = 1 - C_mesh / C_st
        gap_law = 2 * si.phit / (abs(V - psi) + 2 * si.phit)
    if V == V_on:
        profile_on = pot
# tolerances reflect the second-order mesh and bias-difference errors
assert max(psi_errors) < 1e-4
assert max(C_errors) < 1e-3
assert abs(gap_law / gap_mesh - 1) < 0.02

# ---- random stacks: bracket, error bound, root and strict inequality ----
rng = np.random.default_rng(7)
trials, most_steps, largest_ratio = 400, 0, 0.0
for _ in range(trials):
    s = silicon(10 ** rng.uniform(21, 24.5), rng.uniform(250, 400))
    C = stack_capacitance(rng.uniform(0.4, 2) * nm, rng.uniform(1, 6) * nm)
    V = rng.uniform(-3, 3)

    def mismatch(p):
        return p + silicon_charge(p, s)[0] / C - V

    psi, history = solve_psi(V, s, C)
    reference = brentq(mismatch, min(0, V), max(0, V), xtol=1e-14,
                       rtol=1e-14, maxiter=500)
    assert mismatch(outer_bound(V, s, C)) * V >= 0
    for guess, g, _kind in history:
        assert abs(guess - reference) <= abs(g) + 1e-12
    most_steps = max(most_steps, len(history))
    dV = 1e-3
    Q_plus = silicon_charge(solve_psi(V + dV, s, C)[0], s)[0]
    Q_minus = silicon_charge(solve_psi(V - dV, s, C)[0], s)[0]
    ratio = (Q_plus - Q_minus) / (2 * dV * C)
    assert 0 < ratio < 1
    largest_ratio = max(largest_ratio, ratio)

psi_on, history_on = solve_psi(V_on, si, C_st)
D_on = silicon_charge(psi_on, si)[0]
C_on = low_frequency_C(psi_on, si, C_st)
loose_steps = len(solve_psi(V_on, si, C_st, tight=False)[1])
bisect_steps = len(solve_psi(V_on, si, C_st, use_newton=False)[1])

# ---- neglected effect: Fermi-Dirac statistics ----
gl_x, gl_w = np.polynomial.legendre.leggauss(200)


def fermi(j, eta):
    """Normalized Fermi-Dirac integral, with x = r^2."""
    top = math.sqrt(max(eta, 0) + 45)
    r = top * (gl_x + 1) / 2
    return top / 2 * np.sum(gl_w * 2 * r ** (2 * j + 1)
                            * expit(eta - r * r)) / gamma(j + 1)


assert abs((fermi(1.5, 4.001) - fermi(1.5, 3.999)) / 0.002
           / fermi(0.5, 4.0) - 1) < 1e-5
eta_v = brentq(lambda e: si.Nv * fermi(0.5, e)
               - si.Nc * fermi(0.5, -si.gap / si.phit - e) - si.NA, -20, 5)
eta_c = -si.gap / si.phit - eta_v


def degenerate_charge(psi):
    u = psi / si.phit
    H = si.Nv * (fermi(1.5, eta_v - u) - fermi(1.5, eta_v)) \
        + si.Nc * (fermi(1.5, eta_c + u) - fermi(1.5, eta_c)) + si.NA * u
    return math.copysign(
        math.sqrt(2 * eps_si * q * si.phit * max(H, 0.0)), psi)


def degenerate_psi(V):
    return brentq(lambda p: p + degenerate_charge(p) / C_st - V,
                  min(0, V), max(0, V), xtol=1e-13, rtol=1e-13)


psi_FD = degenerate_psi(V_on)
C_FD = C_st * (1 - (degenerate_psi(V_on + 1e-3)
                    - degenerate_psi(V_on - 1e-3)) / 2e-3)
assert 0 < C_FD < C_on < C_st

# ---- neglected effect: quantum displacement of the electron layer ----
electrons = si.n0 * np.exp(profile_on / si.phit) * volume
N_inv = electrons.sum()
z_classical = (electrons * x).sum() / N_inv
F_mean = (D_on - q * N_inv / 2) / eps_si
m_long = 0.916 * m_e
length = (hbar ** 2 / (2 * m_long * q * F_mean)) ** (1 / 3)
root = -ai_zeros(1)[0][0]
norm = quad(lambda y: airy(y - root)[0] ** 2, 0, 15)[0]
mean = quad(lambda y: y * airy(y - root)[0] ** 2, 0, 15)[0] / norm
assert abs(mean - 2 * root / 3) < 1e-7
z_quantum = 2 * root / 3 * length
E_level = root * F_mean * length             # eV above surface band edge
dark_EOT = (z_quantum - z_classical) * K_SIO2 / K_SI

# ---- neglected effect: tunnelling, WKB order of magnitude ----
F_S, F_H = D_on / (K_SIO2 * eps0), D_on / (K_HFO2 * eps0)
part = (np.arange(2000) + 0.5) / 2000
barrier_S = np.maximum(3.1 - E_level - F_S * t_S * part, 0)
barrier_H = np.maximum(1.5 - E_level - F_S * t_S - F_H * t_H * part, 0)
exponent = 2 / hbar * (
    t_S * np.mean(np.sqrt(2 * 0.5 * m_e * q * barrier_S))
    + t_H * np.mean(np.sqrt(2 * 0.2 * m_e * q * barrier_H)))
attempt = q * F_mean / (2 * math.sqrt(2 * m_long * q * E_level))
J_leak = q * N_inv * attempt * math.exp(-exponent)
J_ramp = C_on * 0.1                           # displacement at 0.1 V/s

# ---- neglected effects: traps at the capacitance minimum; temperature ----
scan = [(low_frequency_C(solve_psi(V, si, C_st)[0], si, C_st), V)
        for V in np.arange(0.1, 1.3, 0.005)]
C_min, V_min = min(scan)
psi_min = solve_psi(V_min, si, C_st)[0]
D_it = 1e15                                  # traps per m^2 per eV
C_trap = q * D_it
C_min_trap = low_frequency_C(psi_min, si, C_st, C_trap)
assert C_min < C_min_trap < C_st
hot = silicon(si.NA, 358.0)
psi_hot = solve_psi(V_on, hot, C_st)[0]
C_hot = low_frequency_C(psi_hot, hot, C_st)

# ---- output; 1 F/m^2 = 100 uF/cm^2 and 1 C/m^2 = 100 uC/cm^2 ----
print(f"SiO2: {t_S/nm:.1f} nm, k = {K_SIO2}; HfO2: {t_H/nm:.1f} nm, k = {K_HFO2}")
print(f"Si: k = {K_SI}, acceptors = {si.NA/1e6:.1e} cm^-3, T = {si.T:.0f} K")
print(f"Nc = {si.Nc/1e6:.2e}, Nv = {si.Nv/1e6:.2e} cm^-3, gap = {si.gap:.2f} eV")
print(f"n_i = {si.ni/1e6:.3e}, n0 = {si.n0/1e6:.3e} cm^-3")
print(f"thermal voltage = {si.phit:.6f} V")
print(f"EOT = {EOT/nm:.4f} nm, C_stack = {C_st*100:.4f} uF/cm^2")
print(f"Iteration at V = {V_on} V: trial, psi (V), residual (V), step")
for number, (trial, g, kind) in enumerate(history_on):
    print(f"  {number:2d} {trial:.10f} {g: .3e} {kind}")
print(f"evaluations: tight {len(history_on)}, loose {loose_steps}, "
      f"bisection {bisect_steps}")
print("V (V), psi (V), gate charge (uC/cm^2), C_LF (uF/cm^2), C_LF/C_stack")
for V, psi, D, C in rows:
    print(f"  {V:5.2f} {psi: .5f} {D*100: .4f} {C*100:.4f} {C/C_st:.4f}")
print(f"largest mesh difference: psi {max(psi_errors):.1e} V, "
      f"C relative {max(C_errors):.1e}")
print(f"Boltzmann gap 1-C/C_stack at -1 V: mesh {gap_mesh:.5f}, law {gap_law:.5f}")
print(f"random cases: {trials}, most evaluations {most_steps}, "
      f"largest C/C_stack {largest_ratio:.5f}")
print(f"minimum C_LF = {C_min*100:.4f} uF/cm^2 at V = {V_min:.3f} V")
print(f"Neglected effects (at V = {V_on} V unless stated):")
print(f"Fermi-Dirac: psi = {psi_FD:.4f} V, C = {C_FD*100:.4f} uF/cm^2, "
      f"C/C_stack = {C_FD/C_st:.4f}")
print(f"electron sheet density = {N_inv/1e4:.3e} cm^-2")
print(f"mean silicon field = {F_mean/1e8:.3f} MV/cm, level = {E_level:.3f} eV")
print(f"electron mean depth: classical {z_classical/nm:.3f} nm, "
      f"quantum {z_quantum/nm:.3f} nm")
print(f"one-level quantum shift as added oxide thickness = {dark_EOT/nm:.3f} nm")
print(f"fields: SiO2 {F_S/1e8:.2f}, HfO2 {F_H/1e8:.2f} MV/cm "
      f"(rough breakdown 10 and 4)")
print("tunnel inputs: barriers 3.1, 1.5 eV; masses 0.5, 0.2 m_e (rough)")
print(f"WKB exponent = {exponent:.1f}, attempt rate = {attempt:.1e} s^-1")
print(f"leakage ~ {J_leak/1e4:.0e} A/cm^2; displacement at 0.1 V/s = "
      f"{J_ramp/1e4:.1e} A/cm^2")
print(f"traps {D_it/1e4:.0e} cm^-2 eV^-1: C_trap = {C_trap*100:.4f} uF/cm^2")
print(f"C at the minimum's psi with traps = {C_min_trap*100:.4f} uF/cm^2")
print(f"at {hot.T:.0f} K: psi = {psi_hot:.4f} V, C = {C_hot*100:.4f} uF/cm^2, "
      f"C/C_stack = {C_hot/C_st:.4f}")
print("OK")
```

It prints:

```
SiO2: 0.8 nm, k = 3.9; HfO2: 2.5 nm, k = 20.0
Si: k = 11.7, acceptors = 3.0e+17 cm^-3, T = 300 K
Nc = 2.80e+19, Nv = 2.70e+19 cm^-3, gap = 1.12 eV
n_i = 1.076e+10, n0 = 3.857e+02 cm^-3
thermal voltage = 0.025852 V
EOT = 1.2875 nm, C_stack = 2.6820 uF/cm^2
Iteration at V = 1.6 V: trial, psi (V), residual (V), step
   0 1.1337644447  1.800e+00 start
   1 1.0934993117  5.391e-01 Newton
   2 1.0677733195  1.105e-01 Newton
   3 1.0592759678  8.212e-03 Newton
   4 1.0585378143  5.543e-05 Newton
   5 1.0585327636  2.571e-09 Newton
   6 1.0585327634 -1.776e-15 Newton
evaluations: tight 7, loose 16, bisection 43
V (V), psi (V), gate charge (uC/cm^2), C_LF (uF/cm^2), C_LF/C_stack
  -1.00 -0.19411 -2.1614 2.5210 0.9399
  -0.50 -0.15120 -0.9355 2.3409 0.8728
   0.00  0.00000  0.0000 0.9146 0.3410
   0.40  0.33462  0.1754 0.2568 0.0957
   0.80  0.70316  0.2597 0.1791 0.0668
   1.00  0.88890  0.2980 0.3105 0.1158
   1.30  1.02060  0.7494 2.1922 0.8174
   1.60  1.05853  1.4522 2.4377 0.9089
largest mesh difference: psi 3.0e-07 V, C relative 2.7e-04
Boltzmann gap 1-C/C_stack at -1 V: mesh 0.06006, law 0.06029
random cases: 400, most evaluations 9, largest C/C_stack 0.98445
minimum C_LF = 0.1727 uF/cm^2 at V = 0.885 V
Neglected effects (at V = 1.6 V unless stated):
Fermi-Dirac: psi = 1.0805 V, C = 2.2706 uF/cm^2, C/C_stack = 0.8466
electron sheet density = 7.116e+12 cm^-2
mean silicon field = 0.852 MV/cm, level = 0.157 eV
electron mean depth: classical 0.496 nm, quantum 1.228 nm
one-level quantum shift as added oxide thickness = 0.244 nm
fields: SiO2 4.21, HfO2 0.82 MV/cm (rough breakdown 10 and 4)
tunnel inputs: barriers 3.1, 1.5 eV; masses 0.5, 0.2 m_e (rough)
WKB exponent = 20.5, attempt rate = 3.3e+13 s^-1
leakage ~ 5e-02 A/cm^2; displacement at 0.1 V/s = 2.4e-07 A/cm^2
traps 1e+11 cm^-2 eV^-1: C_trap = 0.0160 uF/cm^2
C at the minimum's psi with traps = 0.1867 uF/cm^2
at 358 K: psi = 1.0143 V, C = 2.4172 uF/cm^2, C/C_stack = 0.9013
OK
```
